**Decay constant from the transmission of a tight-binding barrier**

For $N$ barrier sites of on-site energy $U$ in a chain with hopping magnitude $t$ and spacing $a$, the program tests the closed form of the transmission $T_N$ at energy $E$ and the relation $2\cosh(\kappa a)=|E-U|/t$, where $\kappa$ is the amplitude decay constant. The reference transmissions come from the site equations, solved as a linear system with one incoming wave. The program asserts agreement for decaying barriers of both signs, propagating barriers and the barrier band edge. It also asserts that $R_N=\sqrt{1/T_N-1}$ satisfies $(R_{N+1}+R_{N-1})/R_N=|E-U|/t$ in the worked example. The output gives $\kappa a=0.693$ for that example, while a log-linear fit over $N=1$ to 8 is 1.7% too high. Two further cases show that the position of $U$ relative to the lead band does not decide whether the wave decays. The program also sizes the effects of barrier mass, image charges, thickness variation, temperature and transverse motion, and asserts that barrier mass has the largest effect on $T_4$ among the first four. This ranking is for one channel and a one-band barrier with the free-electron mass, and the size of the mass effect depends on the interface hopping, taken here as the mean of the lead and barrier values.

## Check in Python

```python
"""Transmission through N barrier sites in a tight-binding chain.

Result under test, for |E| < 2t and |E-U| > 2t:
  T_N = (4t^2-E^2) / (4t^2-E^2 + U^2 S_N^2),
  S_N = sinh(N kappa a)/sinh(kappa a),  2 cosh(kappa a) = |E-U|/t,
and the exact extraction, with R_N = sqrt(1/T_N - 1):
  (R_(N+1) + R_(N-1)) / R_N = |E-U|/t.
E: energy, U: barrier on-site energy, t: hopping magnitude (all eV),
a: site spacing (nm), kappa: amplitude decay constant (1/nm).
Lead on-site energy is 0 and the lead band is E = -2t cos(ka).
The reference side solves the Schroedinger equation with scattering
boundary conditions as a linear system, without the closed formula.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def scatter(E, onsite, hops, t):
    """Return transmission and reflection from the site equations.

    Unknowns: reflected amplitude, barrier amplitudes, transmitted one.
    """
    n = len(onsite)
    c = -E / (2 * t)
    z = c + 1j * np.sqrt(1 - c * c)
    diagonal = np.zeros(n + 2, dtype=complex)
    diagonal[0] = diagonal[-1] = -E - t * z
    diagonal[1:-1] = np.asarray(onsite) - E
    hops = np.asarray(hops, dtype=float)
    matrix = np.diag(diagonal) - np.diag(hops, 1) - np.diag(hops, -1)
    source = np.zeros(n + 2, dtype=complex)
    source[0] = E + t * np.conj(z)
    source[1] = hops[0]
    amp = np.linalg.solve(matrix, source)
    return abs(amp[-1])**2, abs(amp[0])**2


def uniform(E, U, n, t):
    return scatter(E, [U] * n, [t] * (n + 1), t)[0]


def closed(E, U, n, t):
    x = abs(E - U) / (2 * t)
    if x > 1:
        th = np.arccosh(x)
        s = np.sinh(n * th) / np.sinh(th)
    elif x < 1:
        q = np.arccos(x)
        s = np.sin(n * q) / np.sin(q)
    else:
        s = n
    v2 = 4 * t * t - E * E
    return v2 / (v2 + U * U * s * s)


def root_ratio(T):
    return np.sqrt(1 / T - 1)


# Model parameters of the worked example
t, a, E, U, N = 2.0, 0.25, 1.0, 6.0, 4
phi = U - 2 * t - E
theta = np.arccosh(abs(E - U) / (2 * t))
kappa = theta / a

# Closed formula against the scattering solution: decaying barriers
# of both signs, propagating barriers and the band edge
cases = [(1., 6.), (-2.5, 3.), (1., -5.), (3., 6.), (-1., 2.), (2., 6.)]
for e, u in cases:
    for n in range(1, 13):
        T, refl = scatter(e, [u] * n, [t] * (n + 1), t)
        assert abs(T + refl - 1) < 1e-10
        assert abs(T / closed(e, u, n, t) - 1) < 1e-8

# Extraction from the numerical transmissions only
Ts = np.array([uniform(E, U, n, t) for n in range(1, 10)])
R = np.concatenate(([0.0], root_ratio(Ts)))
three_point = (R[2:] + R[:-2]) / R[1:-1]
local = 0.5 * np.log(Ts[:-1] / Ts[1:])
assert np.allclose(three_point, abs(E - U) / t, rtol=1e-8)
fit = -0.5 * np.polyfit(np.arange(1, 9), np.log(Ts[:8]), 1)[0]

# Asymptotic prefactor and leading error of the local slope
v2 = 4 * t * t - E * E
Ab2 = U * U / (v2 * np.sinh(theta)**2)
prefactor = 4 / Ab2
assert abs(uniform(E, U, 12, t) / (prefactor * np.exp(-24 * theta)) - 1) < 1e-5
n = 6
predicted_error = ((1 - 2 / Ab2) * np.exp(-2 * n * theta)
                   * (1 - np.exp(-2 * theta)))
assert abs((local[n - 1] - theta) / predicted_error - 1) < 0.01

# The barrier level relative to the lead band does not decide decay
E_osc, U_osc = 3.0, 6.0
T_osc = np.array([uniform(E_osc, U_osc, n, t) for n in range(1, 61)])
assert abs(U_osc) > 2 * t and T_osc[30:].max() > 0.5
q_osc = np.arccos(abs(E_osc - U_osc) / (2 * t))
v2_osc = 4 * t * t - E_osc**2
floor = v2_osc / (v2_osc + (U_osc / np.sin(q_osc))**2)
assert T_osc.min() >= floor * (1 - 1e-9)
E_in, U_in = -2.5, 3.0
R_in = [root_ratio(uniform(E_in, U_in, n, t)) for n in (1, 2)]
ratio_in = R_in[1] / R_in[0]
assert abs(U_in) < 2 * t and ratio_in > 2
T_in = uniform(E_in, U_in, 10, t)
assert T_in < 1e-4
edge = root_ratio(uniform(2.0, 6.0, 100, t)) / root_ratio(
    uniform(2.0, 6.0, 50, t))
assert abs(edge - 2) < 1e-6

# Continuum limit for a low barrier
low = 1e-3 * t
th_low = np.log(uniform(E, E + 2*t + low, 200, t)
                / uniform(E, E + 2*t + low, 201, t)) / 2
assert abs(th_low / np.sqrt(low / t) - 1) < 1e-3
kappa_cont = np.sqrt(phi / t) / a

# Neglected effect: free-electron mass in the barrier, same phi
t_free = const.hbar**2 / (2 * const.m_e * (a * 1e-9)**2) / const.e
mass_model = t_free / t
U_free = E + phi + 2 * t_free


def heavy(n):
    joint = 0.5 * (t + t_free)
    hops = [joint] + [t_free] * (n - 1) + [joint]
    return scatter(E, [U_free] * n, hops, t)[0]


theta_free = np.arccosh(abs(E - U_free) / (2 * t_free))
assert abs(0.5 * np.log(heavy(8) / heavy(9)) - theta_free) < 1e-6
T4 = Ts[N - 1]
f_mass = heavy(N) / T4

# Neglected effect: image charges between two metal planes
eps_r = 7.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9  # eV nm


def image_energy(x, d):
    m = np.arange(1, 20001)
    series = np.sum(1/(m*d) - 0.5/(m*d - x) - 0.5/(m*d + x))
    return 0.5 * coulomb * (series - 1 / (2 * x))


d = N * a
assert abs(image_energy(d/2, d) / (-coulomb*np.log(2)/d) - 1) < 1e-6
shifts = np.array([image_energy((j + 0.5) * a, d) for j in range(N)])
f_image = scatter(E, U + shifts, [t] * (N + 1), t)[0] / T4

# Neglected effect: patches one layer thinner and thicker
f_rough = (0.25 * Ts[N - 2] + 0.5 * T4 + 0.25 * Ts[N]) / T4

# Neglected effect: thermal window at a hot operating temperature
temp = 378.0
kT = const.k * temp / const.e
T_hot = quad(lambda u: closed(E + u*kT, U, N, t) / (4*np.cosh(u/2)**2),
             -30, 30, epsabs=0, epsrel=1e-9, limit=200)[0]
f_hot = T_hot / T4
logs = [abs(np.log(f)) for f in (f_mass, f_image, f_rough, f_hot)]
assert logs[0] == max(logs) and logs[3] == min(logs)


# Neglected effect: transverse motion in a wide contact
def transverse(n):
    return quad(lambda e: closed(E - e, U, n, t), 0, E + 2 * t,
                epsabs=0, epsrel=1e-9, limit=400)[0]


side = 400  # box side in units of a, for counting transverse states
grid = np.arange(-150, 151)
nx, ny = np.meshgrid(grid, grid)
count = np.sum(t * (2*np.pi/side)**2 * (nx**2 + ny**2) < 1.0)
assert abs(count / side**2 * 4 * np.pi * t - 1) < 0.02
G0 = 2 * const.e**2 / const.h
area_G = G0 * transverse(N) / (4 * np.pi * t * (a * 1e-3)**2)
RA = 1 / area_G
theta_wide = 0.5 * np.log(transverse(N) / transverse(N + 1))
assert theta_wide > local[N - 1]
excess = 0.5 * np.log(transverse(60) / transverse(61)) - theta
# subleading terms are of relative order a few divided by N
assert abs(excess / (0.5 * np.log(61 / 60)) - 1) < 0.10

print(f"hopping t = {t:.2f} eV, spacing a = {a:.2f} nm")
print(f"energy E = {E:.2f} eV, barrier level U = {U:.2f} eV")
print(f"barrier height phi = {phi:.2f} eV")
print(f"|E-U|/t = {abs(E-U)/t:.4f}")
print(f"kappa a = {theta:.6f}, kappa = {kappa:.4f} 1/nm")
print(f"continuum kappa = {kappa_cont:.4f} 1/nm")
print("N, T_N, R_N, three-point 2cosh, local slope estimate of kappa a")
for n in range(1, 9):
    print(f"{n} {Ts[n-1]:.5e} {R[n]:.5f} {three_point[n-1]:.6f} "
          f"{local[n-1]:.6f}")
print(f"log-linear fit N=1..8: kappa a = {fit:.5f}")
print(f"fit error = {100*(fit/theta-1):.2f} %")
print(f"A_b^2 = {Ab2:.5f}, asymptotic prefactor = {prefactor:.5f}")
print(f"slope error at N=6: actual {local[5]-theta:.4e}")
print(f"slope error at N=6: predicted {predicted_error:.4e}")
print(f"thickness at N={N}: {d:.2f} nm")
print(f"one-channel resistance at N={N}: {1/(G0*T4)/1e6:.4f} Mohm")
print(f"oscillating case: E = {E_osc:.1f} eV, U = {U_osc:.1f} eV")
print(f"  T range for N=1..60: {T_osc.min():.4f} to {T_osc.max():.4f}")
print(f"  lower bound on T: {floor:.4f}")
print(f"decaying case: E = {E_in:.1f} eV, U = {U_in:.1f} eV")
print(f"  R_2/R_1 = {ratio_in:.4f}, T at N=10: {T_in:.3e}")
print(f"band edge: R_100/R_50 = {edge:.5f}")
print(f"model mass = {mass_model:.4f} electron masses")
print(f"free-mass barrier: hopping = {t_free:.4f} eV")
print(f"free-mass barrier: level = {U_free:.4f} eV")
print(f"free-mass barrier: kappa = {theta_free/a:.4f} 1/nm")
print(f"factor on T, free mass in barrier: {f_mass:.4f}")
print(f"relative permittivity = {eps_r:.1f}")
print(f"image shifts, sites 1 and 2: {shifts[0]:.3f}, {shifts[1]:.3f} eV")
print(f"factor on T, image charges: {f_image:.3f}")
print(f"factor on T, one-layer roughness: {f_rough:.3f}")
print(f"temperature = {temp:.0f} K, kT = {kT:.5f} eV")
print(f"factor on T, thermal window: {f_hot:.4f}")
print(f"wide contact, N={N}: RA = {RA:.3f} ohm um^2")
print(f"wide contact, N=4 to 5: apparent kappa = {theta_wide/a:.4f} 1/nm")
print(f"wide contact, N=60: excess in kappa a = {excess:.6f}")
print(f"  half log(61/60) = {0.5*np.log(61/60):.6f}")
print("all assertions hold")
```

It prints:

```
hopping t = 2.00 eV, spacing a = 0.25 nm
energy E = 1.00 eV, barrier level U = 6.00 eV
barrier height phi = 1.00 eV
|E-U|/t = 2.5000
kappa a = 0.693147, kappa = 2.7726 1/nm
continuum kappa = 2.8284 1/nm
N, T_N, R_N, three-point 2cosh, local slope estimate of kappa a
1 2.94118e-01 1.54919 2.500000 0.774407
2 6.25000e-02 3.87298 2.500000 0.717170
3 1.48920e-02 8.13327 2.500000 0.699322
4 3.67732e-03 16.46018 2.500000 0.694700
5 9.16477e-04 33.01718 2.500000 0.693536
6 2.28941e-04 66.08278 2.500000 0.693244
7 5.72242e-05 132.18976 2.500000 0.693171
8 1.43053e-05 264.39163 2.500000 0.693153
log-linear fit N=1..8: kappa a = 0.70483
fit error = 1.69 %
A_b^2 = 4.26667, asymptotic prefactor = 0.93750
slope error at N=6: actual 9.7263e-05
slope error at N=6: predicted 9.7275e-05
thickness at N=4: 1.00 nm
one-channel resistance at N=4: 3.5097 Mohm
oscillating case: E = 3.0 eV, U = 6.0 eV
  T range for N=1..60: 0.0784 to 0.9901
  lower bound on T: 0.0784
decaying case: E = -2.5 eV, U = 3.0 eV
  R_2/R_1 = 2.7500, T at N=10: 1.912e-07
band edge: R_100/R_50 = 2.00000
model mass = 0.3048 electron masses
free-mass barrier: hopping = 0.6096 eV
free-mass barrier: level = 3.2192 eV
free-mass barrier: kappa = 4.8252 1/nm
factor on T, free mass in barrier: 0.0554
relative permittivity = 7.0
image shifts, sites 1 and 2: -0.413, -0.157 eV
factor on T, image charges: 1.661
factor on T, one-layer roughness: 1.575
temperature = 378 K, kT = 0.03257 eV
factor on T, thermal window: 1.0043
wide contact, N=4: RA = 7.022 ohm um^2
wide contact, N=4 to 5: apparent kappa = 3.5027 1/nm
wide contact, N=60: excess in kappa a = 0.008643
  half log(61/60) = 0.008265
all assertions hold
```
